# Mean Resistance of a Line with Lognormal Width: a numerical check

```python
"""
Result under test: a line of constant height and resistivity has a slowly
varying lognormal width w.  With m = mean width and v = std(w)/m,
    mean resistance / resistance at mean width - 1 = v**2   exactly.
Symbols: ln w is normal with mean mu and variance s**2; corr_len is the length
in the correlation exp(-x**2/corr_len**2) of ln w and of the centre line c(x).
Also tested: bounds on the local-resistance model, finite-line statistics,
surface scattering, and height variation.  Lengths are in nm.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy.integrate import quad
from scipy.special import expn
from scipy.stats import gamma


def gauss(a, b, n):
    x, wt = legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * wt


def lognormal_average(func, mu, s):
    """Integrate func(w) times the lognormal density directly over w."""
    edges = np.exp(mu + s * np.linspace(-12, 12, 49))
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        w, wt = gauss(a, b, 20)
        density = np.exp(-(np.log(w) - mu)**2 / (2*s*s))
        density /= w * s * np.sqrt(2*np.pi)
        total += np.sum(wt * density * func(w))
    return total


# ---- Central identity, from moments integrated over the width density ----
print("Identity test: s, v, excess from integration, v squared (no unit)")
for s_test in (0.05, 0.3, 0.8, 1.3):
    mu_test = 1.7
    norm = lognormal_average(lambda w: 1 + 0*w, mu_test, s_test)
    mean_w = lognormal_average(lambda w: w, mu_test, s_test)
    var_w = lognormal_average(lambda w: (w - mean_w)**2, mu_test, s_test)
    inv_w = lognormal_average(lambda w: 1/w, mu_test, s_test)
    v2 = var_w / mean_w**2
    excess = mean_w * inv_w - 1
    assert abs(norm - 1) < 1e-10
    assert abs(excess - v2) < 1e-9 * (1 + v2)
    assert abs(v2 - np.expm1(s_test**2)) < 1e-9 * (1 + v2)
    for power in (-2, -1, 1, 2):
        moment = lognormal_average(lambda w: w**power, mu_test, s_test)
        formula = np.exp(power*mu_test + power**2*s_test**2/2)
        assert abs(moment/formula - 1) < 1e-9
    print(f"  {s_test:.2f}  {np.sqrt(v2):.6f}  {excess:.8f}  {v2:.8f}")

# ---- Other width laws with the same coefficient of variation ----
v_big = 0.5
shape = 1 / v_big**2
gamma_excess = quad(lambda w: gamma.pdf(w, shape, scale=1/shape)/w,
                    0, np.inf)[0] - 1
half_range = np.sqrt(3) * v_big
uniform_excess = quad(lambda w: 1/(2*half_range*w),
                      1-half_range, 1+half_range)[0] - 1
assert abs(gamma_excess - v_big**2/(1-v_big**2)) < 1e-7
assert abs(uniform_excess - (np.arctanh(half_range)/half_range-1)) < 1e-7
s_big = np.sqrt(np.log(1 + v_big**2))
logn_excess = lognormal_average(lambda w: 1/w, -s_big**2/2, s_big) - 1
print(f"Excess at v = {v_big}: lognormal {logn_excess:.5f}, "
      f"gamma {gamma_excess:.5f}, uniform {uniform_excess:.5f}")

# ---- Example inputs: rough values for narrow ruthenium lines ----
m, sigma_w, height, length = 20.0, 2.0, 40.0, 10000.0
rho_uohm_cm, mean_free_path, corr_len = 15.0, 7.0, 100.0
short_corr_len, v_height = 30.0, 0.03
sigma_c = sigma_w / 2       # centre-line std for uncorrelated edges
v = sigma_w / m
s = np.sqrt(np.log(1 + v*v))
mu = np.log(m) - s*s/2
assert abs(lognormal_average(lambda w: w, mu, s)/m - 1) < 1e-10
rho_ohm_nm = rho_uohm_cm * 1e-6 * 1e7
R0 = rho_ohm_nm * length / (height * m)
R_mean = (rho_ohm_nm * length / height
          * lognormal_average(lambda w: 1/w, mu, s))
assert abs(R_mean/R0 - 1 - v*v) < 1e-10


# ---- Two-dimensional conduction in a wavy strip ----
def wavy_strip(period, n_x, n_y):
    """Half-period resistance in squares, with its lower and upper bounds."""
    half, k = period/2, 2*np.pi/period
    amp_w, amp_c = 3.0, 1.5
    x, wx = gauss(0, half, 80)
    e, we = gauss(-0.5, 0.5, 20)
    width = m + amp_w*np.cos(k*x)
    dw, dc = -amp_w*k*np.sin(k*x), -amp_c*k*np.sin(k*x)
    lower = np.sum(wx/width)
    upper = np.sum(wx/width * (1 + dc**2 + dw**2/12))
    root = np.sqrt(np.outer(wx*width, we))
    shear = (dc[:, None] + dw[:, None]*e[None, :]) / width[:, None]
    columns = []
    for i in range(1, n_x+1):
        q = i*np.pi/half
        for j in range(n_y+1):
            coef = np.zeros(j+1)
            coef[j] = 1
            p = legendre.legval(2*e, coef)
            dp = 2*legendre.legval(2*e, legendre.legder(coef))
            f_x = np.outer(q*np.cos(q*x), p)
            f_e = np.outer(np.sin(q*x), dp)
            g_x = (f_x - shear*f_e) * root
            g_y = f_e/width[:, None] * root
            columns.append(np.concatenate([g_x.ravel(), g_y.ravel()]))
    matrix = np.array(columns).T
    start = np.concatenate([(root/half).ravel(), np.zeros(root.size)])
    answer = np.linalg.lstsq(matrix, -start, rcond=None)[0]
    conductance = np.sum((start + matrix @ answer)**2)
    return 1/conductance, lower, upper


print("Wavy strip: period (nm), lower, solved, upper (squares), basis shift")
gap = {}
for period in (60.0, 400.0, 800.0):
    solved, low, up = wavy_strip(period, 16, 8)
    coarse = wavy_strip(period, 12, 6)[0]
    shift = abs(solved - coarse)
    assert low < solved < up
    assert shift < 1e-3 * (up - low)
    gap[period] = (up - solved)/(up - low)
    print(f"  {period:.0f}  {low:.7f}  {solved:.7f}  {up:.7f}  {shift:.1e}")
gap_ratio = gap[400.0]/gap[800.0]
assert abs(gap_ratio - 4) < 0.2
print(f"Unused part of slope bound, 400 and 800 nm: "
      f"{gap[400.0]:.5f}, {gap[800.0]:.5f}; ratio {gap_ratio:.3f}")


# ---- Formulas for finite lines and slopes ----
def line_average(func):
    """Average func(C(x-x')) over all pairs of points on the line."""
    value = quad(lambda x: (length-x)*func(np.exp(-(x/corr_len)**2)),
                 0, length, points=[corr_len, 3*corr_len, 6*corr_len],
                 limit=200)[0]
    return 2*value/length**2


def slope_bound(correlation):
    width_part = m*m*s*s/(6*correlation**2)
    centre_part = 2*(1+v*v)*sigma_c**2/correlation**2
    return width_part + centre_part


scatter = np.sqrt(line_average(lambda c: np.expm1(s*s*c)))
own_excess = line_average(lambda c: np.expm1(s*s*(1-c)))
height_excess = (1+v*v)*(1+v_height**2) - 1

# ---- Random correlated lines: real and imaginary parts are independent ----
rng = np.random.default_rng(12345)
step, n_ring = 10.0, 1200
n_line = int(round(length/step))
dist = step*np.minimum(np.arange(n_ring), n_ring-np.arange(n_ring))
spectrum = np.fft.fft(np.exp(-(dist/corr_len)**2)).real.clip(min=0)
wave = 2*np.pi*np.fft.fftfreq(n_ring, step)
s_h = np.sqrt(np.log(1+v_height**2))
samples = {"mean": [], "own": [], "slope": [], "height": []}
for batch in range(20):
    noise = (rng.standard_normal((1000, n_ring))
             + 1j*rng.standard_normal((1000, n_ring)))
    noise *= np.sqrt(spectrum/n_ring)
    field = np.fft.fft(noise, axis=1)[:, :n_line]
    slope = np.fft.fft(-1j*wave*noise, axis=1)[:, :n_line]
    w = np.exp(mu + s*field.real)
    dw = w*s*slope.real
    dc = sigma_c*slope.imag
    rel_height = np.exp(-s_h**2/2 + s_h*field.imag)
    samples["mean"].append(np.mean(m/w, axis=1)-1)
    samples["own"].append(np.mean(1/w, axis=1)*np.mean(w, axis=1)-1)
    samples["slope"].append(np.mean(m/w*(dc**2+dw**2/12), axis=1))
    samples["height"].append(np.mean(m/(w*rel_height), axis=1)-1)
samples = {key: np.concatenate(val) for key, val in samples.items()}
expected = {"mean": v*v, "own": own_excess,
            "slope": slope_bound(corr_len), "height": height_excess}
n_samples = len(samples["mean"])
print(f"Random lines ({n_samples}): quantity, simulated, std error, formula")
for key, target in expected.items():
    average = samples[key].mean()
    error = samples[key].std(ddof=1)/np.sqrt(n_samples)
    # Five standard errors allow for the random sampling.
    assert abs(average-target) < 5*error
    print(f"  {key:6s}  {average:.6f}  {error:.6f}  {target:.6f}")
sim_scatter = samples["mean"].std(ddof=1)/(1+samples["mean"].mean())
assert abs(sim_scatter/scatter-1) < 0.03

# ---- Width-dependent resistivity from diffuse side-wall scattering ----
a = 3*mean_free_path/8
r = a/m
size_excess = (v*v + r*((1+v*v)**3-1))/(1+r)
size_numeric = lognormal_average(lambda w: (1+a/w)/w, mu, s)
size_numeric = size_numeric*m/(1+r) - 1
assert abs(size_numeric-size_excess) < 1e-10


def fuchs_ratio(w):
    """Film resistivity divided by bulk resistivity, diffuse surfaces."""
    kappa = w/mean_free_path
    loss = 3/(8*kappa) - 3/(2*kappa)*(expn(3, kappa)-expn(5, kappa))
    return 1/(1-loss)


kappa_test = 2.0
direct_loss = 1.5/kappa_test*quad(
    lambda t: (t**-3-t**-5)*(1-np.exp(-kappa_test*t)), 1, np.inf)[0]
assert abs(fuchs_ratio(kappa_test*mean_free_path)*(1-direct_loss)-1) < 1e-8
wide = 50*mean_free_path
assert abs((fuchs_ratio(wide)-1)/(a/wide)-1) < 0.02
fuchs_excess = lognormal_average(lambda w: fuchs_ratio(w)/w, mu, s)
fuchs_excess = fuchs_excess*m/fuchs_ratio(m) - 1
# The linear law drops higher orders in mean free path over width.
assert abs(fuchs_excess/size_excess-1) < 0.15

# ---- Worked example ----
print(f"Mean width {m:.1f} nm, width std {sigma_w:.1f} nm")
print(f"Height {height:.1f} nm, length {length:.0f} nm")
print(f"Resistivity at mean width {rho_uohm_cm:.1f} uohm cm")
print(f"Correlation length {corr_len:.0f} nm, centre std {sigma_c:.1f} nm")
print(f"v = {v:.4f}, v squared = {v*v:.6f}")
print(f"s = {s:.6f}, s squared = {s*s:.6f}")
print(f"Median width exp(mu) = {np.exp(mu):.4f} nm")
print(f"Resistance at mean width R0 = {R0:.3f} ohm")
print(f"Mean resistance = {R_mean:.3f} ohm")
print(f"Excess = {R_mean-R0:.3f} ohm = {100*(R_mean/R0-1):.4f} percent")
print(f"Single-line relative scatter: formula {100*scatter:.3f}, "
      f"simulated {100*sim_scatter:.3f} percent")
print(f"Single-line scatter in resistance = {scatter*R_mean:.2f} ohm")
print(f"Mean excess over own-width value = {100*own_excess:.4f} percent")
for correlation in (corr_len, short_corr_len):
    bound = slope_bound(correlation)
    print(f"Slope addition at {correlation:.0f} nm: at most "
          f"{100*bound:.4f} percent of R0, {bound/v**2:.3f} of v squared")
print(f"Mean free path {mean_free_path:.1f} nm, a = {a:.3f} nm, r = {r:.5f}")
print(f"Excess with linear size effect = {100*size_excess:.4f} percent")
print(f"Excess with full Fuchs law = {100*fuchs_excess:.4f} percent")
print(f"Large-r limit of linear law = {100*((1+v*v)**3-1):.4f} percent")
print(f"Excess with {100*v_height:.1f} percent height variation = "
      f"{100*height_excess:.4f} percent")
print("PASS")
```

Output:

```
Identity test: s, v, excess from integration, v squared (no unit)
  0.05  0.050031  0.00250313  0.00250313
  0.30  0.306878  0.09417428  0.09417428
  0.80  0.946827  0.89648088  0.89648088
  1.30  2.102256  4.41948071  4.41948071
Excess at v = 0.5: lognormal 0.25000, gamma 0.33333, uniform 0.52069
Wavy strip: period (nm), lower, solved, upper (squares), basis shift
  60  1.5171652  1.5364942  1.5419796  6.5e-10
  400  10.1144347  10.1181311  10.1181569  0.0e+00
  800  20.2288695  20.2307273  20.2307306  3.6e-15
Unused part of slope bound, 400 and 800 nm: 0.00692, 0.00174; ratio 3.972
Random lines (20000): quantity, simulated, std error, formula
  mean    0.009898  0.000094  0.010000
  own     0.009821  0.000011  0.009823
  slope   0.000268  0.000000  0.000268
  height  0.010822  0.000098  0.010909
Mean width 20.0 nm, width std 2.0 nm
Height 40.0 nm, length 10000 nm
Resistivity at mean width 15.0 uohm cm
Correlation length 100 nm, centre std 1.0 nm
v = 0.1000, v squared = 0.010000
s = 0.099751, s squared = 0.009950
Median width exp(mu) = 19.9007 nm
Resistance at mean width R0 = 1875.000 ohm
Mean resistance = 1893.750 ohm
Excess = 18.750 ohm = 1.0000 percent
Single-line relative scatter: formula 1.327, simulated 1.316 percent
Single-line scatter in resistance = 25.12 ohm
Mean excess over own-width value = 0.9823 percent
Slope addition at 100 nm: at most 0.0268 percent of R0, 0.027 of v squared
Slope addition at 30 nm: at most 0.2982 percent of R0, 0.298 of v squared
Mean free path 7.0 nm, a = 2.625 nm, r = 0.13125
Excess with linear size effect = 1.2355 percent
Excess with full Fuchs law = 1.2984 percent
Large-r limit of linear law = 3.0301 percent
Excess with 3.0 percent height variation = 1.0909 percent
PASS
```
